Where straight lines enter the gap of generalised Kohn–Sham theory

In generalised Kohn–Sham (GKS) theory the gap between the frontier eigenvalues equals the jump in slope of E(N) at integer electron number. It equals I − A if E(N) is also a straight line between integers. This page drops that second premise, derives the first correction, and evaluates it for a model carbon atom with fractional N.

Conventions

N₀ is the integer electron number of the neutral atom, I = E(N₀ − 1) − E(N₀) and A = E(N₀) − E(N₀ + 1). Formulas are in atomic units; results are in eV. HOMO and LUMO are the frontier orbitals whose occupations change along the path in N.

1. What holds without straight lines

Let the energy E[P] be a differentiable functional of the one-body density matrix P = Σ nᵢ |φᵢ⟩⟨φᵢ|. Its derivative is the GKS Hamiltonian H, and

dE = Tr(H dP).

At a stationary point, changes of the orbitals at fixed occupations contribute nothing to first order. Changing the occupation of φᵢ by dnᵢ therefore gives dE = εᵢ dnᵢ. Removal acts on the HOMO and addition on the LUMO, so

E′(N₀⁻) = ε_H and E′(N₀⁺) = ε_L.

Both eigenvalues belong to the same H, because E[P] is differentiable at the neutral atom. Hence

ε_L − ε_H = E′(N₀⁺) − E′(N₀⁻).

Nothing here requires E(N) to be straight.

2. Where the assumption enters

I and A are differences over a whole electron, while the eigenvalues are slopes at N₀. A straight segment has the same slope everywhere, which gives I = −ε_H and A = −ε_L. This is the step that uses linearity.

Without it, expand each segment about N₀. Let C₋ and C₊ be the second derivatives of E just below and just above N₀. Then, to second order,

I = −ε_H + C₋/2 and A = −ε_L − C₊/2,

and therefore

I − A = (ε_L − ε_H) + (C₋ + C₊)/2.

The last term is the first correction. If E(N) has three derivatives on each segment, the exact remainder is (T₊ − T₋)/6, where T₋ and T₊ are third derivatives at some point inside the lower and the upper segment.

3. A carbon atom with fractional N

Take nuclear charge 6, N₀ = 6, and a global hybrid without correlation: full Hartree energy, a fraction a of Fock exchange, and a fraction 1 − a of local spin-density exchange,

Eₓ = −(3/4) c Σσ ∫ nσ^(4/3) d³r, with c = (6/π)^(1/3).

The basis has five functions: an inner s, an outer s, px, py and pz. The inner s function is proportional to exp(−ζ₁r). The p radial function is proportional to r exp(−ζ₂r), and the outer s has the same radial function made orthogonal to the inner s. The assumed exponents are ζ₁ = 5.7 and ζ₂ = 1.6, in units of 1/a₀. The results below belong to this model.

The path keeps both s orbitals full in both spins and leaves the spin-down p orbitals empty. The spin-up p orbitals fill one at a time:

N from 5 to 6: px full, py filling
N from 6 to 7: px and py full, pz filling

Thus py is the HOMO and pz the LUMO at N = 6. Reflection symmetry forbids mixing among the p functions and between p and s. The filled s space is fixed as well. The orbitals are therefore stationary within this basis at every N on the path, and no orbital relaxation contributes to the curvature.

4. Curvature of the hybrid

Let J be the Coulomb repulsion of a p density with itself, J′ that between two different p densities, and K their exchange integral. With the Slater integrals F⁰ = 93ζ₂/256 and F² = 45ζ₂/256,

J = F⁰ + 0.16 F²
J′ = F⁰ − 0.08 F²
K = 0.12 F².

Now change the occupation of one orbital φᵢ. The Hartree energy contributes J to the second derivative, and the Fock part contributes −aJ. Differentiating the local exchange energy twice gives (1 − a)wᵢ, where

wᵢ = −(1/3) c ∫ n↑^(−2/3) φᵢ⁴ d³r.

All terms linear in the occupation drop out. With n↑ taken at N = 6,

C₋ = (1 − a)(J + w_y)
C₊ = (1 − a)(J + w_z).

The self-repulsion J is what Fock exchange removes in proportion to a. Local exchange removes a further part, since wᵢ is negative.

The eigenvalue gap follows from the first derivatives at N = 6. Writing vᵢ = −c ∫ n↑^(1/3) φᵢ² d³r,

ε_L − ε_H = J′ − aK − (1 − a)J + (1 − a)(v_z − v_y).

For comparison, the total energies at N = 5, 6 and 7 give, with no expansion,

I − A = J′ − aK + (1 − a)[(X₇ − X₆) − (X₆ − X₅)],

where X_N is the local exchange energy of the spin-up density at that N.

5. Size of the correction

For a = 1/4:

Curvature below N = 6: C₋ = 11.08 eV
Curvature above N = 6: C₊ = 10.07 eV
Eigenvalue gap, equal to the derivative gap: 3.59 eV
First correction, (C₋ + C₊)/2: 10.57 eV
Gap plus first correction: 14.16 eV
I − A from total energies: 14.28 eV

The correction is larger than the eigenvalue gap itself. Both curvatures are positive, so to second order ε_H lies above −I by C₋/2 and ε_L lies below −A by C₊/2. The two shifts both narrow the eigenvalue gap relative to I − A. What remains after the first correction is 0.12 eV, in magnitude less than a fifth of that correction.

The same formulas at a = 1/2 give an eigenvalue gap of 7.15 eV, a first correction of 7.05 eV, and I − A = 14.28 eV. The correction is proportional to 1 − a because the basis fixes the orbitals and hence J, w_y and w_z.

At a = 1 the local exchange disappears and Fock exchange cancels J completely. Each segment is then straight, and

ε_L − ε_H = I − A = J′ − K = 14.29 eV.

This restores the linear premise within the five-function basis. For a = 1/4 the eigenvalue gap still equals the derivative gap, but I − A also contains the curvature of the two segments.